# Why the Mean Conduction-Band Force Does Not Set Rashba Splitting

Consider an electron pressed against a wall by an electric field. The wall is a step of height \(U_c\) at \(z=0\), with the barrier at \(z<0\). In the semiconductor, \(z>0\), the potential energy \(V(z)\) rises with depth. The electron is bound and has one mass everywhere. Its mean momentum along \(z\) is zero and stays zero, so the mean force on it is zero: the push of the field is balanced by the push of the wall.

Now ask for the spin splitting of this subband. A familiar recipe says that the Rashba coefficient is a material constant times the mean electric field felt by the electron, with the field read from the slope of the conduction-band edge. Leaving out the wall gives a finite splitting. Including it gives none. Both answers rest on the belief that the mean conduction-band force sets the splitting.

The belief has a respectable origin. For an electron in vacuum the spin-orbit energy, in atomic units, is \((1/4c^2)\,\boldsymbol\sigma\cdot(\nabla V\times\mathbf p)\). For a potential that depends on \(z\) alone, its first-order effect is proportional to the mean of \(V'\). It is tempting to keep this form in a semiconductor and replace \(1/4c^2\) by a constant of much larger size and, for the conduction band, of opposite sign. But there the large constant comes from coupling to the valence bands, and the potential that enters is theirs.

## The force balance and its limits

The algebra uses atomic units. "Force" here means the gradient of an energy, which is minus the mechanical force. Take \(V(0)=0\), a flat barrier, and a real bound state with \(\int\psi^2dz=1\). With \(U=V\) in the semiconductor and \(U=U_c\) in the barrier,

\[
-\frac{\psi''}{2m}+U\psi=E\psi .
\]

Multiplying by \(2\psi'\) and rearranging gives

\[
\frac{d}{dz}\frac{\psi'^2}{2m}=(U-E)\frac{d\psi^2}{dz}.
\]

Integrate this over the semiconductor, where \(\psi\) and \(\psi'\) vanish at large depth. Integration by parts on the right gives

\[
-\frac{\psi'(0)^2}{2m}=E\psi(0)^2-\langle V'\rangle_s,
\qquad
\langle V'\rangle_s=\int_0^\infty V'\psi^2dz .
\]

In the flat barrier the same integration gives

\[
\frac{\psi'(0)^2}{2m}=(U_c-E)\psi(0)^2 .
\]

Adding the two equations leaves

\[
\langle V'\rangle_s=U_c\,\psi(0)^2 .
\]

The conduction edge drops by \(U_c\) on entering the semiconductor, so its derivative contains \(-U_c\delta(z)\). The total mean gradient is therefore \(\langle V'\rangle_s-U_c\psi(0)^2=0\). Nothing in the argument singles out the ground state; it holds for each bound level.

If the mass changes from \(m_b\) in the barrier to \(m_s\) in the semiconductor, the continuous quantities are \(\psi\) and \(\varphi=\psi'/m\). Since \(\psi'^2/2m=m\varphi^2/2\), the two integrations become

\[
\langle V'\rangle_s=\tfrac12m_s\varphi(0)^2+E\psi(0)^2,
\qquad
\tfrac12m_b\varphi(0)^2=(U_c-E)\psi(0)^2 .
\]

Eliminating \(E\psi(0)^2\) gives

\[
\langle V'\rangle_s-U_c\psi(0)^2=\tfrac12(m_s-m_b)\varphi(0)^2 .
\]

The mean force is now finite, yet this one-band equation contains no spin at all. A nonzero mean conduction force therefore does not imply a splitting. The converse requires the valence bands.

## Where the splitting comes from

Use the eight-band Kane model of a zinc-blende crystal near \(\Gamma\), without remote bands. The conduction envelope \(\psi\) is a spinor, and so is each of the three \(p\)-like valence envelopes \(f_x,f_y,f_z\). The valence edge is \(E_v(z)\), the split-off edge is \(E_v-\Delta\), and \(P\) is the interband momentum coupling. With \(k_z=-i\,d/dz\) and a common phase absorbed into the \(p\) orbitals,

\[
(E-E_c)\psi=\sum_i k_iPf_i,
\]
\[
\left(E-E_v+\tfrac{\Delta}{3}\right)f_i-\tfrac{\Delta}{3}\sum_j(\mathbf L\cdot\boldsymbol\sigma)_{ij}f_j=Pk_i\psi .
\]

The matrices are \((L_l)_{ij}=-i\epsilon_{lij}\). The eigenvalues of \(\mathbf L\cdot\boldsymbol\sigma\) are \(1\) and \(-2\), which give the two valence edges just named.

The second equation has no derivative acting on \(f_i\), so it can be inverted at each \(z\). The inverse has the form \(a+b\,\mathbf L\cdot\boldsymbol\sigma\). Define

\[
g_8=\frac1{E-E_v},\qquad g_7=\frac1{E-E_v+\Delta}.
\]

On the two eigenspaces the inverse must equal \(g_8\) and \(g_7\). Thus \(a+b=g_8\) and \(a-2b=g_7\), so

\[
a=\frac{2g_8+g_7}{3},\qquad b=\frac{g_8-g_7}{3}.
\]

Substitution into the first equation gives

\[
(E-E_c)\psi=\sum_{ij}k_iP^2\left[a\,\delta_{ij}-ib\sum_l\epsilon_{lij}\sigma_l\right]k_j\psi .
\]

The first term is a kinetic energy, \(k_zP^2ak_z+P^2a(k_x^2+k_y^2)\). Hence \(1/(2m)=P^2a\), a mass that depends on depth and energy.

In the second term the order of the operators matters. Let \(\beta=P^2b\), so that \([k_z,\beta]=-i\beta'\). The part with \(\sigma_y\) is

\[
-i\sigma_yk_x(k_z\beta-\beta k_z)=-\beta'\sigma_yk_x .
\]

The part with \(\sigma_x\) is

\[
-i\sigma_xk_y(\beta k_z-k_z\beta)=\beta'\sigma_xk_y .
\]

The part with \(\sigma_z\) contains \(k_x\beta k_y-k_y\beta k_x=0\). The spin term is therefore

\[
H_R=\beta'(z)(\sigma_xk_y-\sigma_yk_x),
\qquad
\beta=\frac{P^2}{3}\left[\frac1{E-E_v}-\frac1{E-E_v+\Delta}\right].
\]

At fixed \(E\) the conduction edge does not appear in \(\beta\). It acts indirectly, through the energy and shape of the bound state.

The eliminated equation depends on \(E\) in its kinetic term too, and this changes the normalization. Let \(\psi\) solve it at \(k=0\), let \(H_R\) shift the energy by \(\delta E\), and project the first-order equation onto \(\psi\). The change of \(\psi\) drops out because the unperturbed operator is Hermitian. What remains is

\[
\langle H_R\rangle=\delta E\,N,
\qquad
N=\int\psi^2dz+\int\left[-\partial_E(P^2a)\right]\psi'^2dz .
\]

The second integral is the valence weight of the state. It follows from \(f_i\) because the square of the inverse matrix is minus its energy derivative, whose \(zz\) element is \(-\partial_Ea\).

Finally, \((\sigma_xk_y-\sigma_yk_x)^2=k^2\), since \(\sigma_x\) and \(\sigma_y\) anticommute. The two energies are shifted by \(\pm\alpha k\), and the splitting linear in \(k\) is \(2\alpha k\), with

\[
\alpha=\frac1N\int\psi^2\frac{d\beta}{dz}\,dz .
\]

For a sharp interface and constant \(\Delta\) in the semiconductor this has two parts:

\[
\alpha=\frac{P^2}{3N}\int_0^\infty(g_8^2-g_7^2)V'\psi^2dz
+\frac{\beta(0^+)-\beta(0^-)}{N}\psi(0)^2 .
\]

The field part uses \(V'\) because band bending moves both edges together. The interface part contains the jump of \(\beta\), not the conduction step.

If \(\Delta=0\) everywhere, then \(\beta=0\) and the splitting vanishes, although the varying mass still allows a finite mean conduction force. If the whole structure is symmetric about a plane, \(\beta'\) is odd, \(\psi^2\) is even, and \(\alpha=0\). The formula needs a level above all the valence edges. If \(E\) meets \(E_v\) at some depth, \(g_8\) diverges there and the elimination fails.

## A limit in which the forces can be compared

Let the gap \(E_g\) become large while the edge mass, the band bending and the steps stay fixed. Let \(P^2\) and \(\Delta\) grow in proportion to \(E_g\), with the same \(P\) and \(\Delta\) on both sides. The mass then becomes constant and \(N\to\int\psi^2dz=1\). To leading order \(\beta'\) is proportional to the slope of the valence edge:

\[
\beta'\simeq A\,E_v',
\qquad
A=\frac{P^2}{3}\left[\frac1{E_g^2}-\frac1{(E_g+\Delta)^2}\right].
\]

Let \(U_v\) be the amount by which the valence edge lies lower in the barrier. It rises by \(U_v\) on entering the semiconductor, where the conduction edge drops by \(U_c\). Hence

\[
\alpha\simeq A\left[\langle V'\rangle_s+U_v\psi(0)^2\right]
=A\langle V'\rangle_s\left(1+\frac{U_v}{U_c}\right),
\]

where the last step uses the constant-mass force balance.

The mean conduction force and \(A\) both tend to zero in this limit, so \(\alpha\) becomes small too. But the ratio \(\alpha/A\), which the recipe equates with the mean conduction force, stays finite unless \(U_v=-U_c\). With \(U_v=0\) the field in the semiconductor alone gives the answer, which is where the familiar recipe works. With \(U_v>0\) the interface adds to it. With \(U_v=-U_c\) both edges step rigidly together and \(\alpha\) vanishes to leading order. That last case is the true core of the argument for zero splitting: what vanishes there is the mean slope of the valence edge, weighted by \(\psi^2\).

The splitting of the full multiband Hamiltonian shows the approach to this limit. For \(U_c=0.5\) eV and \(U_v=0.25\) eV, the ratio \(\alpha/(A\langle V'\rangle_s)\) is 1.399 when the gap of the example below is multiplied by 8, and 1.493 when it is multiplied by 128. The limit is 1.5. For \(U_v=-0.5\) eV the ratios, extrapolated to zero grid spacing, are \(-0.0155\) and \(-0.0010\), and the limit is zero. The grid of 0.05 nm used for the output below gives \(-0.0008\) for the second.

## An oxide on an InGaAs channel

Take a p-type InGaAs channel under aluminium oxide, with rough typical values: gap 0.74 eV, \(\Delta=0.33\) eV, edge mass \(0.043\,m_0\), steps \(U_c=2.2\) eV and \(U_v=3.6\) eV. The spin-orbit gap of the oxide is set to zero, so \(\beta=0\) there. The doping is \(10^{18}\) cm\(^{-3}\) and the band bending is 0.75 eV. The gate bias is low enough that mobile electrons are few, so the acceptor charge sets the field. For relative permittivity 13.9 the depletion width is \(W=33.9\) nm. The surface gradient is

\[
\frac{2\times0.75\ \text{eV}}{33.9\ \text{nm}}=0.0442\ \text{eV/nm},
\]

or 0.442 MV/cm per unit charge.

First keep the mass constant. In the lowest level the field contributes 0.390 MV/cm to the mean gradient and the wall contributes \(-0.390\) MV/cm. In the next two levels the pairs are \(\pm0.341\) and \(\pm0.295\) MV/cm, again cancelling to the accuracy of the grid. If the barrier mass is raised to \(0.2\,m_0\), the lowest level has a net mean gradient of about \(-0.96\) MV/cm, in agreement with the mass-step formula. This is more than twice the surface field, in a model without spin.

Now use the Kane model with the same \(P\) in both materials. At the band edge \(1/m=2P^2a\). With the Kane energy \(E_P=2P^2\), the chosen mass requires

\[
E_P=\frac{3/0.043}{2/0.74+1/1.07}=19.2\ \text{eV}.
\]

In ordinary units \(P^2=E_P\hbar^2/2m_0=0.731\) eV\(^2\) nm\(^2\). The lowest subband lies at \(E=0.2105\) eV above the conduction edge at the interface, and 94.6% of its norm is in the conduction band. Just inside the semiconductor,

\[
\beta(0^+)=\frac{0.731}{3}\left(\frac1{0.9505}-\frac1{1.2805}\right)
=0.066\ \text{eV nm}^2 .
\]

The interface density is \(\psi(0)^2/N=0.0595\) nm\(^{-1}\), so the interface part is \(0.066\times0.0595=0.00393\) eV nm. The field part, integrated over depth, is 0.00684 eV nm. Together,

\[
\alpha=0.0108\ \text{eV nm}=0.108\ \text{eV Å}.
\]

The interface supplies 36% of the total. As a test, the multiband Hamiltonian was diagonalized at \(k=0.02\) nm\(^{-1}\) without eliminating any band. Its splitting gives 0.01075 eV nm, against 0.01077 eV nm from the formula; agreement within 1% was required.

## The force in the full model

The zero-force theorem survives in the Kane model, but in a different form. If \(P\) is constant, the position-dependent parts of the Hamiltonian are the band edges. The mean of \([k_z,H]\) vanishes in a bound state, so the mean edge gradients, summed over conduction and valence components, must cancel. To see this without multiplying discontinuous valence components by delta functions, let the interface be graded as an error function of length 0.3 nm.

The conduction part is then \(-0.46\) MV/cm and the valence part is \(+0.46\) MV/cm. The total force is zero, while the splitting gives \(\alpha=0.0114\) eV nm.

The sign of the conduction part can be derived. Write \(\gamma=P^2a\), so that at \(k=0\) the envelope obeys \((\gamma\psi')'=(E_c-E)\psi\). Then

\[
(\gamma\psi'^2)'=2\psi'(\gamma\psi')'-\gamma'\psi'^2
=(E_c-E)(\psi^2)'-\gamma'\psi'^2 .
\]

Integrating over all \(z\), and the first term on the right by parts, gives

\[
\int E_c'\psi^2dz=-\int\gamma'\psi'^2dz .
\]

Here both valence edges rise with depth, so \(\gamma'\ge0\) and the conduction force is negative.

Feeding this force into the familiar recipe is instructive. For these parameters \(A=0.232\) nm\(^2\), and \(A\) times \(-0.0462\) eV/nm is \(-0.0107\) eV nm. The sign is wrong, and the closeness in size to the computed \(\alpha\) is an accident of the grading length. For lengths of 0, 0.1, 0.3 and 0.6 nm the conduction force is \(-0.93\), \(-0.71\), \(-0.46\) and \(-0.29\) MV/cm, while \(\alpha\) moves only from 0.0108 to 0.0117 eV nm. The wide-gap results likewise show that no general proportionality exists.

## What the number is worth for a device

The gap, mass and band steps are in the range of a real InGaAs channel under this oxide, but the doping is high for one. The assumption most plainly broken is that the oxide is a Kane crystal with the same \(P\); the deposited oxide is amorphous. Halving the oxide's Kane energy, with all other inputs held, raises \(\alpha\) to 0.0133 eV nm, or by 24%. This makes the barrier mass larger, and the relation \(\psi(0)^2=m_b\varphi(0)^2/[2(U_c-E)]\) then favours a larger interface density at given \(\varphi(0)\). Grading the interface as above changes \(\alpha\) by 6%.

The semiconductor inputs matter as much. A gap of 0.80 eV, roughly that of the cold material, gives 0.0092 eV nm at fixed band bending and Kane energy. A Kane energy of 25 eV in both materials gives 0.0134 eV nm, but it also lowers the edge mass. The neglected free-electron term is about 4% of the inverse edge mass in the semiconductor, but about 24% of the model's inverse mass in the oxide at the subband energy, so it also affects the interface part. Adding it in both materials lowers \(\alpha\) by 5% at fixed Kane energy, or by 9% if the Kane energy is refitted to the edge mass. A rough bulk-inversion coefficient of 0.027 eV nm\(^3\) adds a linear spin term of roughly 0.0015 eV nm, somewhat more than a tenth of \(\alpha\). For a (001) surface it makes the splitting depend on the direction of \(\mathbf k\). Taken one at a time these changes reach about a quarter of \(\alpha\), and they can add. A Kane energy of 25 eV in the channel, with the edge mass held at \(0.043\,m_0\) by a remote-band term and the oxide's Kane energy at half of 19.2 eV, gives 0.017 eV nm. Only the order of magnitude of \(\alpha\) carries over to a device.

The state itself is consistent with the assumptions. It lies 0.20 eV above the bulk valence edge, so it has no valence states at its own energy to tunnel into. An electron falling from the bulk conduction edge to the subband gains 0.54 eV, less than the gap needed to create a pair. Without charge trapped at the interface, the oxide field is 0.68 MV/cm, 9% of a rough breakdown field of 8 MV/cm, and the tunnelling factor through 4 nm of oxide, estimated with a flat barrier, is about \(6\times10^{-13}\). The tilt of the oxide raises this factor by about 2 to 4. A barrier mass between \(0.2\) and \(0.4\,m_0\) moves the flat-barrier value from \(6\times10^{-12}\) to \(10^{-16}\), so it stays far below one. The edge of the satellite valleys, where the mass is anisotropic, lies about 0.29 eV above the level at the interface if their rough offset is 0.5 eV. Their own confinement energy, 0.12 to 0.18 eV for quantization masses from \(0.5\) to \(0.1\,m_0\), puts their lowest subband higher still.

The mobile density at 300 K is \(1.75\times10^9\) cm\(^{-2}\), against a depletion density of \(3.4\times10^{12}\) cm\(^{-2}\). A transistor that is switched on violates this condition. By Gauss's law, each \(10^{12}\) cm\(^{-2}\) of mobile electrons adds about 0.13 MV/cm to the surface field, and the potential must then be found self-consistently. Random doping matters as well: the number of acceptors in a cube of side \(W\) fluctuates by about 16%.

At the wave vector where the in-plane kinetic energy equals \(k_BT\) at 300 K, the linear law gives a splitting of 0.0040 eV; the full Kane model gives about 8% less at so large a wave vector. The thermal energy is 0.026 eV, and the collision broadening for a rough mobility of 1000 cm\(^2\)/Vs is 0.023 eV. In this model the splitting is finite but would not be resolved as two separate levels at room temperature. That is a statement about broadening, and the vanishing mean force has no part in it.

The remaining values are in the numerical output below.

## Table of computed values

```
Gap, rough input: 0.74 eV
Spin-orbit gap, rough input: 0.33 eV
Edge mass, rough input: 0.043 m0
Acceptor doping: 1.0e+18 cm^-3
Band bending: 0.75 eV
Conduction step, rough input: 2.2 eV
Valence step, rough input: 3.6 eV
Permittivity, semiconductor: 13.9
Permittivity, oxide: 9.0
Kane energy from edge mass: 19.18 eV
Depletion width: 33.94 nm
Surface field: 0.442 MV/cm
Constant mass level 0: E 0.2408 eV, field 0.3898, wall -0.3897 MV/cm
Constant mass level 1: E 0.4211 eV, field 0.3412, wall -0.3411 MV/cm
Constant mass level 2: E 0.5525 eV, field 0.2952, wall -0.2951 MV/cm
Mass step (barrier 0.2 m0), net force: -0.9551 MV/cm
Same from mass-step law: -0.9571 MV/cm
Kane subband energy, shooting: 0.21054 eV
Kane subband energy, multiband: 0.21057 eV
Conduction weight of state: 0.9465
Interface density psi(0)^2/N: 0.05954 nm^-1
alpha, field part: 0.00684 eV nm
alpha, interface part: 0.00393 eV nm
alpha, total formula: 0.01077 eV nm
alpha, total formula: 0.1077 eV angstrom
alpha, multiband splitting: 0.01075 eV nm
alpha, low semiconductor barrier: 0.00842 eV nm
alpha, oxide Kane energy halved: 0.01332 eV nm
Interface grading length: 0.3 nm
alpha, graded interface: 0.01142 eV nm
Graded: conduction mean force: -0.4615 MV/cm
Graded: valence mean force: 0.4615 MV/cm
alpha/(A field), uc 0.5, uv 0.25 eV, gap x8: 1.3993
alpha/(A field), uc 0.5, uv 0.25 eV, gap x128: 1.4932
alpha/(A field), uc 0.5, uv -0.5 eV, gap x8: -0.0154
alpha/(A field), uc 0.5, uv -0.5 eV, gap x128: -0.0008
alpha, gap 0.80 eV (cold): 0.00919 eV nm
alpha, Kane energy 25 eV: 0.01344 eV nm
Level above bulk valence edge: 0.201 eV
Energy gain from bulk to subband: 0.539 eV
Mobile density at 300 K: 1.75e+09 cm^-2
Depletion density: 3.39e+12 cm^-2
Oxide field: 0.68 MV/cm
Oxide field / rough breakdown 8 MV/cm: 0.09
Tunnelling factor, 4 nm oxide: 5.9e-13
Oxide tilt over density decay: 0.0097 eV
Image energy at 5 nm: 0.0011 eV
Bulk-inversion term, rough 0.027 eV nm^3: 0.00152 eV nm
Constant-mass minus Kane energy: 0.0303 eV
Satellite (rough 0.5 eV) above level: 0.289 eV
Free-electron term / edge inverse mass: 0.043
Dopant number fluctuation in W^3: 0.160
In-plane mass: 0.0501 m0
Splitting at thermal k: 0.00397 eV
Thermal energy at 300 K: 0.02585 eV
Broadening at rough 1000 cm2/Vs: 0.02312 eV
```
